# The 1/X convergence of the interelectronic delta function and its cures: a program that tests the result

```python
"""Convergence of the electron-coalescence density D = <delta(r12)> in helium.

Result under test: if partial waves l <= L are kept and X = L + 1, then
    D_L - D = C/X + higher orders,   C = 4 pi Int r^3 psi(r,r)^2 dr,
while the energy error falls as X^-3.  The regularized expression
    D = [ <(E-V)/r12> - (1/2) sum_i <grad_i psi| 1/r12 |grad_i psi> ] / (2 pi)
equals D for an exact eigenfunction and has a truncation error of order X^-2.

Symbols: r1, r2 electron-nucleus distances; s = r12; c = cosine of the angle
between the electron position vectors; E energy; V total potential energy.
Hartree atomic units throughout.  Integrals over both electrons use
s = r12, v = (r1-r2)/r12 and w = r1+r2-r12.
"""
import numpy as np
from numpy.polynomial.laguerre import laggauss
from numpy.polynomial.legendre import leggauss, Legendre
from scipy.linalg import eigh
from scipy.special import (eval_laguerre, eval_genlaguerre, eval_legendre,
                           gammaln)
from scipy import constants
from pyscf import gto, ao2mo

Z = 2.0


def half_line(n, scale):
    """Nodes and weights for Int_0^inf f(x) dx, f = polynomial*exp(-scale*x)."""
    x, w = laggauss(n)
    return x / scale, w * np.exp(x) / scale


def two_electron_grid(n, scale):
    """Six-dimensional integration of exchange-symmetric S-state integrands."""
    a, wa = half_line(n, scale)
    v, wv = leggauss(n)
    v, wv = v[v > 0], 2 * wv[v > 0]
    s, v, w = [q.ravel() for q in np.meshgrid(a, v, a, indexing="ij")]
    weight = np.einsum("i,j,k->ijk", wa, wv, wa).ravel()
    r1, r2 = (s * (1 + v) + w) / 2, (s * (1 - v) + w) / 2
    return r1, r2, s, weight * 4 * np.pi**2 * r1 * r2 * s**2


def potential(r1, r2, s):
    return -Z / r1 - Z / r2 + 1 / s


def regularized_density(energy, pot, psi, grad2, s, weight):
    local = (energy - pot) * psi**2 - grad2 / 2
    return np.sum(weight * local / s) / (2 * np.pi)


def extrapolate(xa, fa, xb, fb, power):
    return (xb**power * fb - xa**power * fa) / (xb**power - xa**power)


def observed_power(xa, ea, xb, eb):
    return np.log(abs(ea / eb)) / np.log(xb / xa)


# --- Partial waves of r12, from their definition by quadrature -------------
def r12_wave(l, a, b):
    small, large = min(a, b), max(a, b)
    return (small**(l + 2) / large**(l + 1) / (2 * l + 3)
            - small**l / large**(l - 1) / (2 * l - 1))


cq, wc = leggauss(100)
ra, rb = 0.7, 1.0
dist = np.sqrt(ra**2 + rb**2 - 2 * ra * rb * cq)
for l in range(9):
    proj = (2 * l + 1) / 2 * wc * eval_legendre(l, cq)
    assert abs(proj @ dist - r12_wave(l, ra, rb)) < 1e-11
    assert proj @ dist**-2 > 0
    if l > 0:
        assert proj @ dist < 0

# At equal radii r, use q = r12/(2r), so c = 1-2q^2 and |dc| = 4q dq.
q, wq = leggauss(64)
q, wq = (q + 1) / 2, wq / 2
partial_sum = 0.0
for l in range(21):
    partial_sum += (2 * l + 1) / 2 * np.sum(
        wq * 4 * q * 2 * q * eval_legendre(l, 1 - 2 * q**2))
    assert abs(partial_sum - 1 / (2 * l + 1) - 1 / (2 * l + 3)) < 1e-11
    if l == 5:
        tail5 = partial_sum

# --- Exactly solvable tests of the measure and of the identity --------------
# Two electrons in the 1s state of nuclear charge Z, without repulsion.
g1, g2, gs12, gw = two_electron_grid(12, 2 * Z)
product = Z**3 / np.pi * np.exp(-Z * (g1 + g2))
rr, wrr = half_line(50, 2 * Z)
inside = 1 - np.exp(-2 * Z * rr) * (1 + 2 * Z * rr + 2 * (Z * rr)**2)
shell = 4 * Z**3 * rr**2 * np.exp(-2 * Z * rr)
assert abs(np.sum(gw * product**2) - 1) < 1e-10
assert abs(np.sum(gw * product**2 / gs12)
           - 2 * np.sum(wrr * shell * inside / rr)) < 1e-9
free_reg = regularized_density(-Z**2, -Z / g1 - Z / g2, product,
                               2 * Z**2 * product**2, gs12, gw)
rr, wrr = half_line(20, 4 * Z)
free_direct = 4 * np.pi * np.sum(
    wrr * rr**2 * (Z**3 / np.pi * np.exp(-2 * Z * rr))**2)
assert abs(free_reg - free_direct) < 1e-9

# --- Hylleraas reference ----------------------------------------------------
ZETA = 2.5


def hylleraas_basis(order, r1, r2, s):
    """Basis and its derivatives with respect to r1, r2 and r12."""
    def table(x, k):
        p = eval_laguerre(np.arange(order + 1), k * x[:, None])
        p = p * np.exp(-k * x / 2)[:, None]
        return p, -k * (np.cumsum(p, axis=1) - p / 2)

    X, dX = table(r1 + s - r2, ZETA)
    Y, dY = table(r2 + s - r1, ZETA)
    W, dW = table(r1 + r2 - s, 2 * ZETA)
    i, j, k = np.array([(i, j, k) for i in range(order + 1)
                        for j in range(i, order + 1 - i)
                        for k in range(order + 1 - i - j)]).T
    pair = X[:, i] * Y[:, j] + X[:, j] * Y[:, i]
    fx = (dX[:, i] * Y[:, j] + dX[:, j] * Y[:, i]) * W[:, k]
    fy = (X[:, i] * dY[:, j] + X[:, j] * dY[:, i]) * W[:, k]
    fw = pair * dW[:, k]
    return pair * W[:, k], fx - fy + fw, fy - fx + fw, fx + fy - fw


def hylleraas_solve(order):
    r1, r2, s, wt = two_electron_grid(order + 7, 2 * ZETA)
    f, d1, d2, ds = hylleraas_basis(order, r1, r2, s)
    cos1 = (r1**2 + s**2 - r2**2) / (2 * r1 * s)
    cos2 = (r2**2 + s**2 - r1**2) / (2 * r2 * s)
    pot = potential(r1, r2, s)

    def overlap(a, b, factor=1.0):
        return a.T @ ((wt * factor)[:, None] * b)

    cross = overlap(d1, ds, cos1) + overlap(d2, ds, cos2)
    kinetic = (overlap(d1, d1) + overlap(d2, d2) + 2 * overlap(ds, ds)
               + cross + cross.T) / 2
    ham = kinetic + overlap(f, f, pot)
    met = overlap(f, f)
    e, vec = eigh((ham + ham.T) / 2, (met + met.T) / 2,
                  subset_by_index=[0, 0])
    vec = vec[:, 0]
    psi, p1, p2, ps = f @ vec, d1 @ vec, d2 @ vec, ds @ vec
    grad2 = p1**2 + p2**2 + 2 * ps**2 + 2 * ps * (cos1 * p1 + cos2 * p2)
    reg = regularized_density(e[0], pot, psi, grad2, s, wt)
    r, wr = half_line(40, 4 * ZETA)
    g, _, _, gs = hylleraas_basis(order, r, r, 0 * r)
    contact, slope = g @ vec, gs @ vec
    direct = 4 * np.pi * np.sum(wr * r**2 * contact**2)
    cusp = np.sum(wr * r**2 * contact * slope) / np.sum(
        wr * r**2 * contact**2)
    coefficient = 4 * np.pi * np.sum(wr * r**3 * contact**2)
    return e[0], direct, reg, cusp, coefficient, vec


ORDERS = (7, 11, 15)
hyl = [hylleraas_solve(order) for order in ORDERS]
E_ref, D_ref, R_ref, cusp, C_lead, hvec = hyl[-1]
gaps = [abs(a[1] - a[2]) for a in hyl]

# Partial-wave projection of the reference function at equal radii.
LPROJ = 20
r, wr = half_line(40, 4 * ZETA)
R, Q = np.meshgrid(r, q, indexing="ij")
values = (hylleraas_basis(ORDERS[-1], R.ravel(), R.ravel(),
                          (2 * R * Q).ravel())[0] @ hvec).reshape(R.shape)
D_proj, contact = [], np.zeros_like(r)
for l in range(LPROJ + 1):
    contact = contact + values @ ((2 * l + 1) / 2 * wq * 4 * q
                                  * eval_legendre(l, 1 - 2 * q**2))
    D_proj.append(4 * np.pi * np.sum(wr * r**2 * contact**2))
D_proj = np.array(D_proj)
C_proj = (LPROJ + 1) * (D_proj[LPROJ] - D_ref)

# --- Variational CI with partial waves l = 0..LMAX --------------------------
LMAX, NR, ALPHA = 5, 14, 5.0


def radial(l, r):
    """Orthonormal Laguerre functions and their radial derivatives."""
    n, x = np.arange(NR), 2 * ALPHA * r[:, None]
    norm = (2 * ALPHA)**1.5 * np.exp(
        (gammaln(n + 1) - gammaln(n + 2 * l + 3)) / 2)
    f = norm * x**l * np.exp(-x / 2)
    p = eval_genlaguerre(n, 2.0 * l + 2, x)
    dp = p - np.cumsum(p, axis=1)
    return f * p, 2 * ALPHA * f * (p * (l / x - 0.5) + dp)


r1, r2, s, wt = two_electron_grid(38, 2 * ALPHA)
pot = potential(r1, r2, s)
cosine = (r1**2 + r2**2 - s**2) / (2 * r1 * r2)
rc, wrc = half_line(40, 4 * ALPHA)
ro, wo = half_line(40, 2 * ALPHA)
ia, ib = np.triu_indices(NR)
pair_norm = np.where(ia == ib, 0.5, np.sqrt(0.5))
npair = len(ia)
amplitude = np.empty((len(s), npair * (LMAX + 1)))
diagonal, orbitals = [], []
for l in range(LMAX + 1):
    f, df = radial(l, ro)
    h = (df.T @ ((wo * ro**2)[:, None] * df)
         + l * (l + 1) * f.T @ (wo[:, None] * f)) / 2
    h -= Z * f.T @ ((wo * ro)[:, None] * f)
    e, U = eigh(h)
    f1, df1 = [a @ U for a in radial(l, r1)]
    f2, df2 = [a @ U for a in radial(l, r2)]
    ang_norm = np.sqrt(2 * l + 1) / (4 * np.pi)
    P = Legendre.basis(l)
    ang, dang = ang_norm * P(cosine), ang_norm * P.deriv()(cosine)
    orbitals.append((f1, df1, f2, df2, ang, dang,
                     radial(l, rc)[0] @ U, ang_norm))
    amplitude[:, l * npair:(l + 1) * npair] = (
        (np.sqrt(wt / s) * ang)[:, None] * pair_norm
        * (f1[:, ia] * f2[:, ib] + f1[:, ib] * f2[:, ia]))
    diagonal.append(e[ia] + e[ib])
ham = amplitude.T @ amplitude
ham[np.diag_indices_from(ham)] += np.concatenate(diagonal)
del amplitude

E_ci, D_ci, R_ci = [], [], []
for L in range(LMAX + 1):
    size = (L + 1) * npair
    e, vec = eigh(ham[:size, :size], subset_by_index=[0, 0])
    psi, p1, p2, pc = np.zeros((4, len(s)))
    contact = np.zeros_like(rc)
    for l in range(L + 1):
        f1, df1, f2, df2, ang, dang, fc, ang_norm = orbitals[l]
        C = np.zeros((NR, NR))
        C[ia, ib] = pair_norm * vec[l * npair:(l + 1) * npair, 0]
        C = C + C.T
        f1C = f1 @ C
        radial_pair = np.sum(f1C * f2, axis=1)
        psi += ang * radial_pair
        pc += dang * radial_pair
        p1 += ang * np.sum((df1 @ C) * f2, axis=1)
        p2 += ang * np.sum(f1C * df2, axis=1)
        contact += ang_norm * np.sum((fc @ C) * fc, axis=1)
    grad2 = p1**2 + p2**2 + (1 - cosine**2) * (r1**-2 + r2**-2) * pc**2
    assert abs(np.sum(wt * psi**2) - 1) < 1e-7
    energy_check = np.sum(wt * (grad2 / 2 + pot * psi**2))
    assert abs(energy_check - e[0]) < 1e-6
    E_ci.append(e[0])
    D_ci.append(4 * np.pi * np.sum(wrc * rc**2 * contact**2))
    R_ci.append(regularized_density(e[0], pot, psi, grad2, s, wt))
E_ci, D_ci, R_ci = map(np.array, (E_ci, D_ci, R_ci))
err_E, err_D, err_R = E_ci - E_ref, D_ci - D_ref, R_ci - D_ref
pow_E, pow_D, pow_R = [observed_power(3, a[2], 6, a[5])
                       for a in (err_E, err_D, err_R)]
D_ext1 = extrapolate(5, D_ci[4], 6, D_ci[5], 1)
D_ext3 = extrapolate(5, D_ci[4], 6, D_ci[5], 3)
R_ext2 = extrapolate(5, R_ci[4], 6, R_ci[5], 2)

# --- Full CI in correlation-consistent Gaussian bases -----------------------
y, wy = leggauss(240)
y, wy = (y + 1) / 2, wy / 2
ray, wray = 12 * y**2, 24 * y * wy
points = np.column_stack([0 * ray, 0 * ray, ray])
E_cc, D_cc, n_cc = [], [], []
for name in ("cc-pvdz", "cc-pvtz", "cc-pvqz", "cc-pv5z"):
    mol = gto.M(atom="He 0 0 0", basis=name, verbose=0)
    sv, su = eigh(mol.intor("int1e_ovlp"))
    orb = su / np.sqrt(sv)
    n = orb.shape[1]
    h = orb.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ orb
    g = ao2mo.kernel(mol.intor("int2e", aosym="s8"), orb, compact=False)
    g = g.reshape(n, n, n, n)
    g = g + np.multiply.outer(h, np.eye(n)) + np.multiply.outer(np.eye(n), h)
    a, b = np.triu_indices(n)
    pn = np.where(a == b, 0.5, np.sqrt(0.5))
    H = 2 * np.outer(pn, pn) * (g[a[:, None], a, b[:, None], b]
                                + g[a[:, None], b, b[:, None], a])
    del g
    e, vec = eigh(H, subset_by_index=[0, 0])
    C = np.zeros((n, n))
    C[a, b] = pn * vec[:, 0]
    C = C + C.T
    phi = mol.eval_gto("GTOval_sph", points) @ orb
    contact = np.sum((phi @ C) * phi, axis=1)
    E_cc.append(e[0])
    D_cc.append(4 * np.pi * np.sum(wray * ray**2 * contact**2))
    n_cc.append(n)
pow_cc = observed_power(4, D_cc[2] - D_ref, 5, D_cc[3] - D_ref)
cc_ext1 = extrapolate(4, D_cc[2], 5, D_cc[3], 1)
cc_ext3 = extrapolate(4, D_cc[2], 5, D_cc[3], 3)

# --- Two-electron Darwin energy --------------------------------------------
alpha2 = constants.fine_structure**2
to_cm = constants.physical_constants[
    "hartree-inverse meter relationship"][0] / 100


def darwin(density):
    return -np.pi * alpha2 * density


# --- Report -----------------------------------------------------------------
print("Helium, Z = %.0f; D = <delta(r12)> in bohr^-3" % Z)
print("r12 partial sum at r1=r2=1 bohr, L=5: %.6f bohr" % tail5)
print("No repulsion: D direct %.7f, regularized %.7f bohr^-3"
      % (free_direct, free_reg))
print("Hylleraas exponent: %.1f bohr^-1" % ZETA)
for order, result in zip(ORDERS, hyl):
    print("Hylleraas order %d: E = %.8f hartree" % (order, result[0]))
    print("  D direct %.7f, regularized %.7f bohr^-3" % result[1:3])
print("Mean cusp slope: %.5f bohr^-1" % cusp)
print("Predicted C: %.6f bohr^-3" % C_lead)
print("C from projection at L=%d: %.6f bohr^-3" % (LPROJ, C_proj))
print("CI: %d radial functions per l, exponent %.1f bohr^-1" % (NR, ALPHA))
print("L, E (hartree), D direct, D regularized, D projected (bohr^-3)")
for L in range(LMAX + 1):
    print("%d  %.6f  %.6f  %.6f  %.6f"
          % (L, E_ci[L], D_ci[L], R_ci[L], D_proj[L]))
print("L, errors: E (millihartree), D direct, D regularized (bohr^-3)")
for L in range(LMAX + 1):
    print("%d  %.4f  %.6f  %.6f" % (L, 1e3 * err_E[L], err_D[L], err_R[L]))
print("Observed powers, X=3 to 6: E %.3f, D %.3f, regularized %.3f"
      % (pow_E, pow_D, pow_R))
print("CI X=5,6 direct D, 1/X extrapolation: %.6f bohr^-3" % D_ext1)
print("CI X=5,6 direct D, 1/X^3 extrapolation: %.6f bohr^-3" % D_ext3)
print("CI X=5,6 regularized D, 1/X^2: %.6f bohr^-3" % R_ext2)
print("Full CI cc-pVXZ: X, functions, E (hartree), D, D error (bohr^-3)")
for X in range(2, 6):
    print("%d  %d  %.6f  %.6f  %.6f" % (
        X, n_cc[X - 2], E_cc[X - 2], D_cc[X - 2], D_cc[X - 2] - D_ref))
print("cc-pVXZ observed power of D error, X=4 to 5: %.3f" % pow_cc)
print("cc-pVXZ X=4,5, 1/X extrapolation: %.6f bohr^-3" % cc_ext1)
print("cc-pVXZ X=4,5, 1/X^3 extrapolation: %.6f bohr^-3" % cc_ext3)
print("Darwin energy, reference: %.4f microhartree" % (1e6 * darwin(D_ref)))
print("Darwin energy, reference: %.4f cm^-1" % (to_cm * darwin(D_ref)))
print("Darwin energy, cc-pV5Z: %.4f microhartree" % (1e6 * darwin(D_cc[3])))
print("Darwin energy, cc 1/X limit: %.4f microhartree"
      % (1e6 * darwin(cc_ext1)), flush=True)

# --- Tests of the reference: coalescence values and slopes converge slowly ---
assert -1e-11 < hyl[1][0] - E_ref < 1e-6
assert gaps[2] < 5e-5
assert gaps[2] < gaps[0] / 4
assert abs(cusp - 0.5) < 0.02
assert abs(C_proj / C_lead - 1) < 0.03

# --- Tests of convergence; finite radial sets and finite X limit precision ---
assert np.all(err_E > 0) and np.all(np.diff(E_ci) < 0)
assert 2.6 < pow_E < 3.3
assert 0.85 < pow_D < 1.15
assert 1.5 < pow_R < 2.6
assert np.all(err_D > 0) and np.all(err_R[1:] < 0)
assert abs(6 * err_D[5] / C_lead - 1) < 0.15
assert np.all(abs(D_ci[3:] - D_proj[3:6]) < 0.15 * (D_proj[3:6] - D_ref))
assert abs(err_R[5]) < 0.25 * err_D[5]
assert abs(D_ext1 - D_ref) < err_D[5] / 3
assert abs(D_ext1 - D_ref) < abs(D_ext3 - D_ref) / 2
assert abs(R_ext2 - D_ref) < abs(err_R[5])
assert 0.6 < pow_cc < 1.4
assert abs(cc_ext1 - D_ref) < (D_cc[3] - D_ref) / 2
assert abs(cc_ext1 - D_ref) < abs(cc_ext3 - D_ref)
print("ALL CHECKS PASSED")
```

Printed output:

```
Helium, Z = 2; D = <delta(r12)> in bohr^-3
r12 partial sum at r1=r2=1 bohr, L=5: 0.167832 bohr
No repulsion: D direct 0.3183099, regularized 0.3183099 bohr^-3
Hylleraas exponent: 2.5 bohr^-1
Hylleraas order 7: E = -2.90372379 hartree
  D direct 0.1064091, regularized 0.1063471 bohr^-3
Hylleraas order 11: E = -2.90372437 hartree
  D direct 0.1063631, regularized 0.1063454 bohr^-3
Hylleraas order 15: E = -2.90372438 hartree
  D direct 0.1063513, regularized 0.1063454 bohr^-3
Mean cusp slope: 0.49912 bohr^-1
Predicted C: 0.042840 bohr^-3
C from projection at L=20: 0.043098 bohr^-3
CI: 14 radial functions per l, exponent 5.0 bohr^-1
L, E (hartree), D direct, D regularized, D projected (bohr^-3)
0  -2.879003  0.155841  0.092469  0.158046
1  -2.900493  0.128609  0.102184  0.129537
2  -2.902743  0.121139  0.104389  0.121360
3  -2.903295  0.117633  0.105207  0.117456
4  -2.903491  0.115671  0.105590  0.115166
5  -2.903576  0.114484  0.105794  0.113660
L, errors: E (millihartree), D direct, D regularized (bohr^-3)
0  24.7216  0.049490  -0.013882
1  3.2313  0.022257  -0.004168
2  0.9817  0.014787  -0.001962
3  0.4290  0.011282  -0.001145
4  0.2333  0.009320  -0.000762
5  0.1482  0.008133  -0.000557
Observed powers, X=3 to 6: E 2.727, D 0.863, regularized 1.816
CI X=5,6 direct D, 1/X extrapolation: 0.108547 bohr^-3
CI X=5,6 direct D, 1/X^3 extrapolation: 0.112853 bohr^-3
CI X=5,6 regularized D, 1/X^2: 0.106258 bohr^-3
Full CI cc-pVXZ: X, functions, E (hartree), D, D error (bohr^-3)
2  5  -2.887595  0.147446  0.041094
3  14  -2.900232  0.132015  0.025664
4  30  -2.902411  0.124646  0.018295
5  55  -2.903152  0.120563  0.014212
cc-pVXZ observed power of D error, X=4 to 5: 1.132
cc-pVXZ X=4,5, 1/X extrapolation: 0.104231 bohr^-3
cc-pVXZ X=4,5, 1/X^3 extrapolation: 0.116279 bohr^-3
Darwin energy, reference: -17.7919 microhartree
Darwin energy, reference: -3.9049 cm^-1
Darwin energy, cc-pV5Z: -20.1695 microhartree
Darwin energy, cc 1/X limit: -17.4372 microhartree
ALL CHECKS PASSED
```
